# Why One Oxide Trap Is Noisy Over a Limited Gate Range: verification in Python

```python
# Result under test: a trap holding 0 or 1 electron in equilibrium has occupation
# variance p(1-p) = (1/4) sech^2(x/2), x = (E_T - kT ln g - E_F)/kT, so its
# telegraph noise has a half-maximum width 4 arccosh(sqrt 2) kT in energy, and
# that width divided by the lever arm eta in gate voltage.
# Symbols: E_T trap level, g degeneracy ratio filled/empty, E_F Fermi level,
# psi surface potential of silicon, z trap depth in an oxide of thickness t.
# SI units inside, except energies, which are in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros

q, kB, hbar, m0, eps0 = const.e, const.k, const.hbar, const.m_e, const.epsilon_0
rng = np.random.default_rng(12)

# Rough typical device parameters
T_room, T_hot = 300.0, 398.0
t_ox, z_trap, side = 3e-9, 1e-9, 50e-9
N_A, V_FB, E_gap = 5e23, -1.0, 1.12
n_i300, N_c300 = 1e16, 2.86e25
eps_si, eps_ox = 11.7 * eps0, 3.9 * eps0
C_ox = eps_ox / t_ox
g_trap = 2.0
floor = 0.5e-3
vt = kB * T_room / q


def sech2_variance(x):
    return 0.25 / np.cosh(x / 2) ** 2


# ---- Occupation law from canonical counting with a finite fermion reservoir
levels = np.linspace(-20, 20, 401)      # in units of kT
n_el = 180
log_z = np.full(n_el + 1, -np.inf)
log_z[0] = 0.0
for lev in levels:
    log_z[1:] = np.logaddexp(log_z[1:], log_z[:-1] - lev)
mu = brentq(lambda m: np.sum(1 / (1 + np.exp(levels - m))) - (n_el - 0.5), -15, 15)
count_error = 0.0
for e_trap in mu + np.array([-3.0, -1.0, 0.0, 0.7, 2.0, 4.0]):
    ratio = g_trap * np.exp(-e_trap + log_z[n_el - 1] - log_z[n_el])
    p_count = ratio / (1 + ratio)
    law = sech2_variance(e_trap - np.log(g_trap) - mu)
    count_error = max(count_error, abs(p_count * (1 - p_count) - law))
assert count_error < 5e-4               # finite reservoir


# ---- Finite records: simulation against the averaged-variance formula
def record_factor(a):
    return 1 - 2 / a + 2 * (1 - np.exp(-a)) / a**2


def simulate(x, length, n_rec):
    capture, emission = np.exp(-x / 2), np.exp(x / 2)
    filled = rng.random(n_rec) < capture / (capture + emission)
    time, busy, jumps = np.zeros(n_rec), np.zeros(n_rec), 0
    while True:
        dwell = rng.exponential(size=n_rec) / np.where(filled, emission, capture)
        alive = time + dwell < length
        end = np.minimum(time + dwell, length)
        busy += filled * (end - time)
        jumps += alive.sum()
        filled = np.where(alive, ~filled, filled)
        time = end
        if not alive.any():
            break
    frac = busy / length
    return np.mean(frac * (1 - frac)), jumps / (n_rec * length)


sim_rows = []
for length in (2.0, 60.0):
    x_sim = 1.0
    var_sim, rate_sim = simulate(x_sim, length, 40000)
    var_law = sech2_variance(x_sim) * record_factor(2 * np.cosh(x_sim / 2) * length)
    assert abs(var_sim - var_law) < 0.003          # sampling error
    assert abs(rate_sim * np.cosh(x_sim / 2) - 1) < 0.02
    sim_rows.append((length, var_sim, var_law))

x_grid = np.linspace(-12, 12, 24001)


def half_width(curve):
    above = x_grid[curve >= 0.5 * curve.max()]
    return above[-1] - above[0]


fwhm = 4 * np.arccosh(np.sqrt(2))
relax = 2 * np.cosh(x_grid / 2)
seen_long = sech2_variance(x_grid) * record_factor(1000 * relax)
seen_short = sech2_variance(x_grid) * record_factor(0.01 * relax)
seen_other = sech2_variance(x_grid) * record_factor(1000 * (1 + np.exp(x_grid)))
assert abs(half_width(seen_long) - fwhm) < 0.01
assert abs(half_width(seen_other) - fwhm) < 0.01   # other kinetics, same width
assert abs(half_width(seen_short) - 4 * np.arccosh(2)) < 0.03


# ---- Electrostatics of the silicon surface
def n_i(T):
    return n_i300 * (T / 300) ** 1.5 * np.exp(-E_gap * q / (2 * kB) * (1 / T - 1 / 300))


def net_density(psi, T):
    u = psi * q / (kB * T)
    return q * N_A * (1 - np.exp(-u) + (n_i(T) / N_A) ** 2 * (np.exp(u) - 1))


def classical_charge(psi, T):
    v = kB * T / q
    u = psi / v
    bracket = np.exp(-u) + u - 1 + (n_i(T) / N_A) ** 2 * (np.exp(u) - u - 1)
    return np.sqrt(2 * eps_si * q * N_A * v * bracket)


for psi in (0.4, 0.8, 1.0):
    integral = quad(net_density, 0, psi, args=(T_room,), epsabs=0, epsrel=1e-9, limit=200)[0]
    assert abs(np.sqrt(2 * eps_si * integral) / classical_charge(psi, T_room) - 1) < 1e-6

airy = -ai_zeros(3)[0]


def well_levels(field, mass):
    return airy * (hbar**2 * (q * field) ** 2 / (2 * mass * m0)) ** (1 / 3) / q


# Triangular-well levels against diagonalization on a grid
pos = np.linspace(0, 25e-9, 2002)[1:-1]
hop = hbar**2 / (2 * 0.916 * m0 * (pos[1] - pos[0]) ** 2) / q
grid_lev = eigh_tridiagonal(2 * hop + 5e7 * pos, -hop * np.ones(len(pos) - 1),
                            eigvals_only=True, select='i', select_range=(0, 2))
assert np.max(np.abs(grid_lev / well_levels(5e7, 0.916) - 1)) < 1e-3


def subband_charge(psi, T):
    # Estimate: triangular wells, average field, two ladders of silicon valleys
    v = kB * T / q
    dep = np.sqrt(2 * eps_si * q * N_A * psi)
    fermi = psi - v * np.log(N_c300 / n_i300) - v * np.log(N_A / n_i300)

    def mismatch(n):
        field = (dep + 0.5 * q * n) / eps_si
        total = 0.0
        for valleys, m_z, m_d in ((2, 0.916, 0.19), (4, 0.19, np.sqrt(0.19 * 0.916))):
            dos = valleys * m_d * m0 * kB * T / (np.pi * hbar**2)
            total += dos * np.sum(np.logaddexp(0, (fermi - well_levels(field, m_z)) / v))
        return n - total

    return dep + q * brentq(mismatch, 0, 1e18)


def gate_voltage(psi, charge, T):
    return V_FB + psi + charge(psi, T) / C_ox


def trap_potential(psi, charge, T):
    return psi + z_trap / t_ox * charge(psi, T) / C_ox


def surface_potential(v_gate, charge, T):
    return brentq(lambda s: gate_voltage(s, charge, T) - v_gate, 0.05, 1.6)


def gate_range(v_center, half_energy, charge, T):
    mid = trap_potential(surface_potential(v_center, charge, T), charge, T)
    ends = []
    for sign in (-1, 1):
        goal = mid + sign * half_energy
        psi = brentq(lambda s: trap_potential(s, charge, T) - goal, 0.05, 1.6)
        ends.append(gate_voltage(psi, charge, T))
    return ends


def lever_arm(v_gate):
    psi = surface_potential(v_gate, classical_charge, T_room)
    c_si = eps_si * net_density(psi, T_room) / classical_charge(psi, T_room)
    share = C_ox / (C_ox + c_si)
    return share + z_trap / t_ox * (1 - share)


# ---- One-electron threshold step, checked by integrating the oxide field
step = q * (t_ox - z_trap) / (eps_ox * side**2)
x_ox = (np.arange(3000) + 0.5) * t_ox / 3000
extra_field = np.where(x_ox > z_trap, q / (eps_ox * side**2), 0.0)
assert abs(np.sum(extra_field) * t_ox / 3000 / step - 1) < 1e-3

# ---- Gate scan of the full nonlinear device against the closed forms
scan = np.arange(-0.4, 1.3, 0.001)
pot = np.array([trap_potential(surface_potential(v, classical_charge, T_room),
                               classical_charge, T_room) for v in scan])
visible_energy = 4 * vt * np.arccosh(step / (2 * floor))
results = {}
for v_center in (0.6, 0.0):
    psi_c = surface_potential(v_center, classical_charge, T_room)
    pot_c = trap_potential(psi_c, classical_charge, T_room)
    level_flat = pot_c + vt * np.log(g_trap)
    occ = 1 / (1 + np.exp((level_flat - pot) / vt) / g_trap)
    var = occ * (1 - occ)
    inside = scan[var >= 0.125]
    width_scan = inside[-1] - inside[0]
    eta = lever_arm(v_center)
    h = 1e-4
    slope = (trap_potential(surface_potential(v_center + h, classical_charge, T_room),
                            classical_charge, T_room)
             - trap_potential(surface_potential(v_center - h, classical_charge, T_room),
                              classical_charge, T_room)) / (2 * h)
    assert abs(slope / eta - 1) < 1e-4
    width_law = fwhm * vt / eta
    assert abs(width_scan / width_law - 1) < 0.06   # eta varies across the peak
    results[v_center] = (psi_c, level_flat, eta, width_law, width_scan)
    if v_center == 0.6:
        loud = scan[step * np.sqrt(var) >= floor]
        ends = gate_range(0.6, visible_energy / 2, classical_charge, T_room)
        assert abs(loud[0] - ends[0]) < 0.003 and abs(loud[-1] - ends[1]) < 0.003

# ---- Several traps: joint enumeration, ladders of levels, Coulomb coupling


def pair_variance(x1, x2, u):
    weights = np.array([1.0, np.exp(-x1), np.exp(-x2), np.exp(-x1 - x2 - u)])
    number = np.array([0, 1, 1, 2])
    prob = weights / weights.sum()
    return prob @ number**2 - (prob @ number) ** 2


for x1, x2 in ((0.3, -1.2), (2.0, 0.5)):
    assert abs(pair_variance(x1, x2, 0) - sech2_variance(x1) - sech2_variance(x2)) < 1e-12
ladder = []
for spacing in (0.2, 0.05):
    fermi = np.arange(400) / 400 * spacing
    rungs = np.arange(-60, 61) * spacing
    total = sech2_variance((rungs[None, :] - fermi[:, None]) / vt).sum(axis=1)
    assert abs(total.mean() / (vt / spacing) - 1) < 1e-6
    ladder.append((spacing, total.mean(), total.max() / total.min()))
r_pair = 10e-9
bare = q / (4 * np.pi * eps_ox * r_pair)
screened = bare * (1 - r_pair / np.hypot(r_pair, 2 * z_trap))
loss = [1 - max(pair_variance(x, x, u / vt) for x in np.linspace(-4, 4, 4001)) / 0.5
        for u in (bare, screened)]

# ---- Sizes of neglected effects
half = fwhm * vt / 2
quantum = gate_range(0.6, half, subband_charge, T_room)
hot = gate_range(0.6, half * T_hot / T_room, classical_charge, T_hot)
psi_c, level_flat, eta, width_law, width_scan = results[0.6]
field_ox = (0.6 - V_FB - psi_c) / t_ox
kappa = np.sqrt(2 * 0.5 * m0 * 3.1 * q) / hbar
gate_ratio = np.exp(-2 * kappa * (t_ox - 2 * z_trap))
assert gate_ratio < 1e-3

print(f"Temperature: {T_room:.0f} K; kT: {vt*1e3:.2f} meV")
print(f"Oxide thickness: {t_ox*1e9:.1f} nm; trap depth: {z_trap*1e9:.1f} nm")
print(f"Gate length and width: {side*1e9:.0f} nm each")
print(f"Acceptors: {N_A*1e-6:.1e} cm^-3; flat-band voltage: {V_FB:.2f} V")
print(f"Intrinsic density: {n_i300*1e-6:.1e} cm^-3; trap degeneracy ratio: {g_trap:.0f}")
print(f"Relative permittivity Si, SiO2: {eps_si/eps0:.1f}, {eps_ox/eps0:.1f}")
print(f"Canonical counting, largest variance error: {count_error:.1e}")
print(f"Half-maximum width: {fwhm:.4f} kT = {fwhm*vt*1e3:.1f} meV")
print(f"Dwell-time ratio at half maximum: {np.exp(fwhm/2):.3f}")
for length, var_sim, var_law in sim_rows:
    print(f"Record r0*length={length:.0f}, x=1: simulated {var_sim:.4f}, formula {var_law:.4f}")
print(f"Width, long record (r0*length=1000): {half_width(seen_long):.3f} kT")
print(f"Same, constant capture rate: {half_width(seen_other):.3f} kT")
print(f"Width, short record (r0*length=0.01): {half_width(seen_short):.3f} kT")
print(f"Peak variance, long and short record: {seen_long.max():.4f}, {seen_short.max():.5f}")
for v_center, row in results.items():
    print(f"Trap centred at gate voltage {v_center:.2f} V:")
    print(f"  surface potential {row[0]:.3f} V; flat-band E_T-E_F {row[1]:.3f} eV")
    print(f"  lever arm {row[2]:.3f}")
    print(f"  gate width: formula {row[3]*1e3:.0f} mV, full scan {row[4]*1e3:.0f} mV")
print("For the trap centred at 0.60 V:")
print(f"Threshold step: {step*1e3:.2f} mV; peak rms noise: {step*500:.2f} mV")
print(f"Noise floor: {floor*1e3:.2f} mV; visible energy range: {visible_energy*1e3:.0f} meV")
print(f"Visible gate range, classical channel: {ends[0]:.2f} to {ends[1]:.2f} V, {(ends[1]-ends[0])*1e3:.0f} mV wide")
low_floor = 4 * vt * np.arccosh(step / (0.2 * floor))
print(f"Visible energy range, floor ten times lower: {low_floor*1e3:.0f} meV")
for spacing, mean, ratio in ladder:
    print(f"Level spacing {spacing*1e3:.0f} meV: mean variance {mean:.3f}, max/min {ratio:.3f}")
print(f"Gate width with subband estimate: {(quantum[1]-quantum[0])*1e3:.0f} mV")
print(f"Gate width at {T_hot:.0f} K, classical: {(hot[1]-hot[0])*1e3:.0f} mV")
print(f"Oxide field at peak: {field_ox*1e-8:.2f} MV/cm")
print(f"Tunnelling exponent factor, gate/channel exchange, flat barrier: {gate_ratio:.1e}")
print(f"Pair energy at {r_pair*1e9:.0f} nm, bare: {bare*1e3:.1f} meV")
print(f"Pair energy with conducting channel, gate ignored: {screened*1e3:.2f} meV")
print(f"Loss of peak pair variance, bare: {loss[0]*100:.1f} %")
print(f"Loss of peak pair variance, conducting channel, gate ignored: {loss[1]*100:.2f} %")
print("PASS")
```

Running it gives:

```
Temperature: 300 K; kT: 25.85 meV
Oxide thickness: 3.0 nm; trap depth: 1.0 nm
Gate length and width: 50 nm each
Acceptors: 5.0e+17 cm^-3; flat-band voltage: -1.00 V
Intrinsic density: 1.0e+10 cm^-3; trap degeneracy ratio: 2
Relative permittivity Si, SiO2: 11.7, 3.9
Canonical counting, largest variance error: 7.3e-11
Half-maximum width: 3.5255 kT = 91.1 meV
Dwell-time ratio at half maximum: 5.828
Record r0*length=2, x=1: simulated 0.1281, formula 0.1285
Record r0*length=60, x=1: simulated 0.1937, formula 0.1937
Width, long record (r0*length=1000): 3.526 kT
Same, constant capture rate: 3.524 kT
Width, short record (r0*length=0.01): 5.244 kT
Peak variance, long and short record: 0.2498, 0.00166
Trap centred at gate voltage 0.60 V:
  surface potential 1.024 V; flat-band E_T-E_F 1.234 eV
  lever arm 0.416
  gate width: formula 219 mV, full scan 217 mV
Trap centred at gate voltage 0.00 V:
  surface potential 0.708 V; flat-band E_T-E_F 0.823 eV
  lever arm 0.882
  gate width: formula 103 mV, full scan 102 mV
For the trap centred at 0.60 V:
Threshold step: 3.71 mV; peak rms noise: 1.86 mV
Noise floor: 0.50 mV; visible energy range: 205 meV
Visible gate range, classical channel: 0.38 to 0.86 V, 481 mV wide
Visible energy range, floor ten times lower: 445 meV
Level spacing 200 meV: mean variance 0.129, max/min 6.253
Level spacing 50 meV: mean variance 0.517, max/min 1.003
Gate width with subband estimate: 188 mV
Gate width at 398 K, classical: 286 mV
Oxide field at peak: 1.92 MV/cm
Tunnelling exponent factor, gate/channel exchange, flat barrier: 2.9e-06
Pair energy at 10 nm, bare: 36.9 meV
Pair energy with conducting channel, gate ignored: 0.72 meV
Loss of peak pair variance, bare: 34.2 %
Loss of peak pair variance, conducting channel, gate ignored: 0.69 %
PASS
```
